# Bethe logarithms of hydrogen: the nS limit and circular Rydberg states: verification in Python

```python
# Hydrogen Bethe logarithm (Z=1, hartree units, infinite nuclear mass):
#   ln k0(n,l) = (n^3/2) sum_E |<E|r|nl>|^2 dE^3 ln|2 dE|,  dE = E - E_n, E_n = -1/(2n^2).
# Under test: (i) ln k0(nS) -> 2.72265 as n grows, with no detectable 1/n term;
# (ii) for n = l+1: l^3 ln k0 = d0 + d1/l + O(1/l^2), d0 = ln2 - 3/4, d1 = (243/32)ln3 - 12 ln2.
# Road A: exact line strengths from a moment recursion, bound sum plus continuum integral.
# Road B: sinc-grid diagonalisation in x = ln r, acceleration form. W = |r|^2 dE^3 per line.
import numpy as np
import mpmath as mp
from math import factorial, pi
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre
from scipy.constants import alpha, physical_constants as pc

mp.mp.dps = 40
mpf = mp.mpf

def poly_coefs(n, l):
    # r*u_nl = sum_j c[j] r^(l+2+j) exp(-r/n)
    a = mp.sqrt((mpf(2)/n)**(2*l+3)*mp.factorial(n+l)/(2*n*mp.factorial(n-l-1)))/mp.factorial(2*l+1)
    c = [a]
    for j in range(n-l-1):
        c.append(c[-1]*(l+1-n+j)*2/((2*l+2+j)*(j+1)*n))
    return c

def density(n, l, c, lp, E, X):
    # squared radial dipole integral per unit energy
    b = mpf(1)/n
    D = b*b + 2*E
    prev, cur, Q = mpf(0), mpf(1), mpf(0)
    for s in range(lp+1, n+2):
        prev, cur = cur, ((2*b*s-2)*cur + (lp*(lp+1)-s*(s-1))*prev)/D
        if s >= l+2:
            Q += c[s-l-2]*cur
    prod = mpf(1)
    for j in range(1, lp+1):
        prod *= 1 + 2*E*j*j
    return 4**(lp+1)*prod*X*Q*Q/D**(2*lp+2)

def x_bound(n, m): return abs((m-n)/(m+n))**(2*m)
def x_free(n, k): return mp.exp(-4*mp.atan(n*k)/k)/(-mp.expm1(-2*mp.pi/k))
def channels(l):
    return [(l+1, mpf(l+1)/(2*l+1))] + ([(l-1, mpf(l)/(2*l+1))] if l > 0 else [])

NT = 12
cheb = [(1+mp.cos(mp.pi*(i+mpf(1)/2)/NT))/2 for i in range(NT)]
vinv = mp.matrix([[x**j for j in range(NT)] for x in cheb])**-1
def tail_weights(M):
    z = [mpf(M)**(2*j)*mp.zeta(2*j+3, M) for j in range(NT)]
    return [sum(z[j]*vinv[j, i] for j in range(NT)) for i in range(NT)]

def bethe(n, l):
    M = 3*n
    tw = tail_weights(M)
    with mp.workdps(35 + 3*(n-l)):
        c = poly_coefs(n, l)
        nodes = []  # energy, X, weight, principal number (None in the continuum)
        for m in range(max(1, l), M):
            if m != n:
                m = mpf(m)
                nodes.append((-1/(2*m*m), x_bound(n, m), 1/m**3, m))
        for x, w in zip(cheb, tw):
            m = M/mp.sqrt(x)
            nodes.append((-1/(2*m*m), x_bound(n, m), w, m))
        h = mpf(1)/4
        top = int((np.log(n) + 36.0/(2*l+1) + 2)*4)
        for j in range(-68, top+1):
            k = mp.exp(j*h)/n
            nodes.append((k*k/2, x_free(n, k), h*k*k, None))
        trk = s3 = lnk = bound = mpf(0)
        for E, X, w, m in nodes:
            dE = E + mpf(1)/(2*n*n)
            r2 = sum(a*density(n, l, c, lp, E, X) for lp, a in channels(l) if m is None or m > lp)*w
            trk += 2*dE*r2/3
            t = n**3*r2*dE**3/2
            s3 += t
            t *= mp.log(abs(2*dE))
            lnk += t
            if m is not None:
                bound += t
    scale = max(l, 1)**3
    assert abs(trk-1) < 1e-10
    assert abs(s3-(1 if l == 0 else 0))*scale < 1e-10
    return +lnk, +bound

def u_nl(n, l, r):
    N = np.sqrt((2/n)**3*factorial(n-l-1)/(2*n*factorial(n+l)))
    return N*r*np.exp(-r/n)*(2*r/n)**l*eval_genlaguerre(n-l-1, 2*l+1, 2*r/n)

def bethe_grid(n, l, h=0.09, shift=1.0):
    x = np.arange(-22.0, np.log(2*n*n+45*n), h)
    r = np.exp(x)
    d = np.subtract.outer(np.arange(len(x)), np.arange(len(x)))
    T = np.where(d == 0, pi**2/6, (-1.0)**np.abs(d)/np.where(d == 0, 1, d)**2)/h**2
    f = np.sqrt(h/r)*u_nl(n, l, r)
    tot = 0.0
    for lp, a in channels(l):
        A = T + np.diag((lp+0.5)**2/2 - r + shift*r*r)
        lam, V = eigh(np.diag(r*r), A)      # lam = 1/(E+shift)
        lam = np.maximum(np.abs(lam), 1e-300)
        den = 1 - lam*(shift - 0.5/n**2)    # lam*dE
        ok = np.abs(den) > 0.1*lam/n**3     # drops the degenerate level only
        tot += float(a)*np.sum((f @ V)[ok]**2/den[ok]*np.log(np.abs(2*den[ok]/lam[ok])))
    return n**3/2*tot

def fit(points, values):
    V = mp.matrix([[mpf(1)/p**j for j in range(len(points))] for p in points])
    return list(mp.lu_solve(V, mp.matrix(values)))

# line strengths against direct quadrature
gx, gw = np.polynomial.legendre.leggauss(160)
r = 125*(gx+1)
for n, l, m, lp in [(3, 0, 5, 1), (4, 0, 2, 1), (4, 3, 6, 2), (4, 3, 6, 4)]:
    q = (125*np.sum(gw*u_nl(n, l, r)*u_nl(m, lp, r)*r))**2
    a = density(n, l, poly_coefs(n, l), lp, -mpf(1)/(2*m*m), x_bound(n, mpf(m)))/m**3
    assert abs(q/a-1) < 1e-9
gx, gw = np.polynomial.legendre.leggauss(100)
r = 40*(gx+1)
with mp.workdps(20):
    coul = np.array([float(mp.coulombf(1, -2, ri/2)) for ri in r])*np.sqrt(2/(pi*0.5))
q = (40*np.sum(gw*coul*u_nl(2, 0, r)*r))**2
a = density(2, 0, poly_coefs(2, 0), 1, mpf(1)/8, x_free(2, mpf(1)/2))
assert abs(q/a-1) < 1e-8
print("R^2/dE 2S->kP, k=0.5 (bohr^2/Eh): formula %.8f quadrature %.8f" % (a, q))

# S states
setA = [8, 10, 12, 16, 20, 24, 32, 40]
setB = [6, 9, 14, 18, 22, 28, 36]
allS = sorted(set([1, 2, 3, 4, 5] + setA + setB))
S = {n: bethe(n, 0) for n in allS}
for n in [1, 2, 3, 4, 5, 8, 10, 12, 16, 20, 24, 28, 32, 40]:
    print("ln k0(%dS) = %.9f" % (n, S[n][0]))
assert all(S[p][0] > S[q][0] for p, q in zip(allS, allS[1:]))
for n in [1, 2, 5, 10]:
    g = bethe_grid(n, 0)
    assert abs(g-S[n][0]) < 5e-5   # double-precision limit on pseudostates above ~1e12 Eh
    print("grid ln k0(%dS) = %.6f" % (n, g))
cA = fit(setA, [S[n][0] for n in setA])
cB = fit(setB, [S[n][0] for n in setB])
L = cA[0]
pred = sum(cj/mpf(28)**j for j, cj in enumerate(cA))
assert abs(L-cB[0]) < 1e-6 and abs(L-mpf("2.72265")) < 5e-6
assert abs(cA[1]) < 1e-4 and abs(cB[1]) < 1e-4
assert abs(pred-S[28][0]) < 1e-8
print("limit L: set A %.9f, set B %.9f" % (L, cB[0]))
print("set A c1 = %.1e, c2 = %.5f, c3 = %.4f, c4 = %.3f" % tuple(cA[1:5]))
print("set B c1 = %.1e, c2 = %.5f, c3 = %.4f" % tuple(cB[1:4]))
print("28S predicted from set A minus direct = %.1e" % (pred-S[28][0]))
print("bound-state part: 1S %.6f, 10S %.6f, 40S %.6f" % (S[1][1], S[10][1], S[40][1]))
wd = []
for n in [10, 20, 40]:
    with mp.workdps(160):
        dE = mpf(1)/2 + mpf(1)/(2*n*n)
        wd.append(n**3*dE**3/2*density(n, 0, poly_coefs(n, 0), 1, mpf(1)/2, x_free(n, mpf(1))))
ratio = (wd[0]-wd[1])/(wd[1]-wd[2])
assert abs(ratio-4) < 0.3
print("w_n(k=1) (1/Eh), n=10,20,40: %.7f %.7f %.7f" % tuple(wd))
print("difference ratio of w_n = %.4f" % ratio)

# circular states
d0 = mp.log(2) - mpf(3)/4
d1 = mpf(243)/32*mp.log(3) - 12*mp.log(2)
c1n = mpf(243)/32*mp.log(3) - 9*mp.log(2) - mpf(9)/4
setC = [10, 12, 16, 20, 24, 32, 40, 48]
C = {l: bethe(l+1, l)[0] for l in [1, 2, 3, 5] + setC}
for l in [1, 2, 3, 5, 10, 16, 24, 40, 48]:
    print("l=%d: ln k0 = %.7e, l^3 ln k0 = %.8f" % (l, C[l], l**3*C[l]))
for l in [1, 2, 5]:
    g = bethe_grid(l+1, l)
    assert abs(g-C[l]) < 1e-7
    print("grid ln k0(l=%d) = %.7e" % (l, g))
cC = fit(setC, [l**3*C[l] for l in setC])
assert abs(cC[0]-d0) < 1e-7 and abs(cC[1]-d1) < 1e-5
print("fit d0 = %.9f, d1 = %.7f, d2 = %.5f" % tuple(cC[:3]))
print("derived d0 = %.9f, d1 = %.7f, 1/n coefficient = %.7f" % (d0, d1, c1n))

n = 1000
l = n-1
c = poly_coefs(n, l)
W, tot, rule = {}, mpf(0), mpf(0)
for q in [-1] + list(range(1, 16)):
    m = mpf(n+q)
    dE = mpf(1)/(2*n*n) - 1/(2*m*m)
    for lp, a in channels(l):
        if m > lp:
            W[q, lp-l] = a*density(n, l, c, lp, -1/(2*m*m), x_bound(n, m))/m**3*dE**3
            rule += W[q, lp-l]
            tot += W[q, lp-l]*mp.log(abs(2*dE))
e = mpf(1)/n
assert abs(rule)*n**7 < 1e-12
assert abs(2*W[1, 1]*n**5-(1-3*e)) < 100*e*e
assert abs(-2*W[-1, -1]*n**5-(1+e)) < 100*e*e
assert abs(W[2, 1]*n**6/2-(1-9*e)) < 200*e*e
assert abs(W[3, 1]*n**7*16/243-1) < 50*e
assert abs(W[1, -1])*n**7 < 1
big = n**3*tot/2
assert abs(l**3*big-d0-d1/l) < 0.2*e*e
assert abs(n**3*big-d0-c1n/n) < 2*e*e
print("n=1000: n^5 W(+1) = %.7f, n^5 W(-1) = %.7f" % (W[1, 1]*n**5, W[-1, -1]*n**5))
print("n=1000: n^6 W(+2) = %.5f, n^7 W(+3) = %.4f" % (W[2, 1]*n**6, W[3, 1]*n**7))
print("n=1000: n^7 W(n+1,l-1) = %.4f, n^8 W(+4) = %.2f" % (W[1, -1]*n**7, W[4, 1]*n**8))
print("l=999: l^3 ln k0 = %.9f, d0+d1/l = %.9f" % (l**3*big, d0+d1/l))

# worked example
hz = pc["hartree-hertz relationship"][0]
ry = pc["Rydberg constant times hc in eV"][0]
print("alpha = %.10e, 1 Eh = %.8e Hz, 1 Ry = %.7f eV" % (alpha, hz, ry))
print("limit k0 = %.5f Ry = %.3f eV" % (mp.exp(L), mp.exp(L)*ry))
pre40, pre41 = 4*alpha**3/(3*pi*40**3), 4*alpha**3/(3*pi*41**3)
print("4 alpha^3/(3 pi n^3): n=40 %.6e Eh, n=41 %.6e Eh" % (pre40, pre41))
print("40S: exact %.7f, L %.7f, L+c2/n^2 %.7f" % (S[40][0], L, L+cA[2]/1600))
print("40S shift = %.6e Eh = %.2f Hz" % (-pre40*S[40][0], -pre40*S[40][0]*hz))
print("40S shift from L alone = %.2f Hz" % (-pre40*L*hz))
print("l=40: d0/l^3 = %.6e, (d0+d1/l)/l^3 = %.6e" % (d0/40**3, (d0+d1/40)/40**3))
print("n=41,l=40 shift = %.5e Eh = %.5e Hz" % (-pre41*C[40], -pre41*C[40]*hz))
print("exact/leading: l=1 %.4f, l=5 %.4f, l=10 %.4f, l=40 %.4f"
      % tuple(l**3*C[l]/d0 for l in [1, 5, 10, 40]))
print("ALL CHECKS PASSED")
```

Running it gives:

```
R^2/dE 2S->kP, k=0.5 (bohr^2/Eh): formula 4.78067007 quadrature 4.78067007
ln k0(1S) = 2.984128556
ln k0(2S) = 2.811769893
ln k0(3S) = 2.767663612
ln k0(4S) = 2.749811840
ln k0(5S) = 2.740823728
ln k0(8S) = 2.730267261
ln k0(10S) = 2.727646939
ln k0(12S) = 2.726179341
ln k0(16S) = 2.724679356
ln k0(20S) = 2.723967084
ln k0(24S) = 2.723573874
ln k0(28S) = 2.723334123
ln k0(32S) = 2.723177239
ln k0(40S) = 2.722991205
grid ln k0(1S) = 2.984128
grid ln k0(2S) = 2.811770
grid ln k0(5S) = 2.740824
grid ln k0(10S) = 2.727647
limit L: set A 2.722654335, set B 2.722654334
set A c1 = 6.0e-09, c2 = 0.55359, c3 = -0.5990, c4 = 0.612
set B c1 = 1.6e-07, c2 = 0.55359, c3 = -0.5988
28S predicted from set A minus direct = -1.1e-14
bound-state part: 1S -0.014495, 10S 0.016040, 40S 0.038238
w_n(k=1) (1/Eh), n=10,20,40: 0.2094135 0.2099328 0.2100638
difference ratio of w_n = 3.9659
l=1: ln k0 = -3.0016709e-02, l^3 ln k0 = -0.03001671
l=2: ln k0 = -5.2321481e-03, l^3 ln k0 = -0.04185719
l=3: ln k0 = -1.7336615e-03, l^3 ln k0 = -0.04680886
l=5: ln k0 = -4.0792617e-04, l^3 ln k0 = -0.05099077
l=10: ln k0 = -5.4079265e-05, l^3 ln k0 = -0.05407927
l=16: ln k0 = -1.3470635e-05, l^3 ln k0 = -0.05517572
l=24: ln k0 = -4.0335281e-06, l^3 ln k0 = -0.05575949
l=40: ln k0 = -8.7828175e-07, l^3 ln k0 = -0.05621003
l=48: ln k0 = -5.0925998e-07, l^3 ln k0 = -0.05632008
grid ln k0(l=1) = -3.0016708e-02
grid ln k0(l=2) = -5.2321481e-03
grid ln k0(l=5) = -4.0792617e-04
fit d0 = -0.056852819, d1 = 0.0248209, d2 = 0.03814
derived d0 = -0.056852819, d1 = 0.0248209, 1/n coefficient = -0.1457376
n=1000: n^5 W(+1) = 0.4985032, n^5 W(-1) = -0.5005004
n=1000: n^6 W(+2) = 1.98210, n^7 W(+3) = 14.9245
n=1000: n^7 W(n+1,l-1) = 0.0623, n^8 W(+4) = 165.88
l=999: l^3 ln k0 = -0.056827936, d0+d1/l = -0.056827974
alpha = 7.2973525643e-03, 1 Eh = 6.57968392e+15 Hz, 1 Ry = 13.6056931 eV
limit k0 = 15.22067 Ry = 207.088 eV
4 alpha^3/(3 pi n^3): n=40 2.576943e-12 Eh, n=41 2.392948e-12 Eh
40S: exact 2.7229912, L 2.7226543, L+c2/n^2 2.7230003
40S shift = -7.016994e-12 Eh = -46169.60 Hz
40S shift from L alone = -46163.89 Hz
l=40: d0/l^3 = -8.883253e-07, (d0+d1/l)/l^3 = -8.786296e-07
n=41,l=40 shift = 2.10168e-18 Eh = 1.38284e-02 Hz
exact/leading: l=1 0.5280, l=5 0.8969, l=10 0.9512, l=40 0.9887
ALL CHECKS PASSED
```
